# Why Purcell enhancement can raise photon yield but barely change lifetime: test program

```python
"""
Purcell enhancement of an emitter with strong nonradiative decay.
Result under test, for a cavity resonant with the zero-phonon line (ZPL):
  lifetime shortening T = 1 + eta*C
  photon-yield gain   G = (1 + C)/(1 + eta*C), C = xi*F
eta: quantum efficiency without cavity; xi: ZPL photon fraction;
F: added cavity emission rate / bulk ZPL emission rate.
Rates inside the program are in 1/ns unless a name says otherwise.
The density-matrix tests contain emitter, cavity, loss and dephasing.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import c, h, hbar, epsilon_0, e, k, pi

# Rough inputs in the regime of a silicon G centre at low temperature.
wavelength = 1279e-9
index = 3.5
tau0 = 6.0
eta = 0.01
xi = 0.15
linewidth_GHz = 3.0
quality = 2000.0
volume_cubic_wavelengths = 1.0
overlap = 0.25
temperature = 10.0
gamma0 = 1 / tau0
omega = 2 * pi * c / wavelength
volume = volume_cubic_wavelengths * (wavelength / index)**3
line_rate = 2 * pi * linewidth_GHz


def cavity_loss(q):
    return omega / q * 1e-9


def purcell(q):
    """Purcell factor including overlap and emitter linewidth."""
    ideal = 3 / (4 * pi**2) * q / volume_cubic_wavelengths
    kap = cavity_loss(q)
    return overlap * ideal * kap / (kap + line_rate)


def dipole_squared(efficiency):
    zpl_rate_si = xi * efficiency * gamma0 * 1e9
    return (3 * pi * epsilon_0 * hbar * c**3 * zpl_rate_si
            / (index * omega**3))


def coupling(efficiency):
    """Emitter-cavity coupling from dipole and vacuum field."""
    field2 = hbar * omega / (2 * epsilon_0 * index**2 * volume)
    return np.sqrt(overlap * dipole_squared(efficiency)
                   * field2) / hbar * 1e-9


# Operators: two emitter levels and zero, one or two cavity photons.
lower = np.kron(np.array([[0., 1.], [0., 0.]]), np.eye(3))
photon = np.kron(np.eye(2), np.diag(np.sqrt([1., 2.]), 1))
excited = lower.T @ lower
number = photon.T @ photon
identity = np.eye(6)
trace_row = identity.reshape(1, -1)
start = np.zeros((6, 6), complex)
start[3, 3] = 1
ground = np.zeros((6, 6), complex)
ground[0, 0] = 1


def liouvillian(efficiency, q, g, detuning=0.0, pump=0.0):
    ham = detuning * number + g * (photon.T @ lower
                                   + lower.T @ photon)
    sup = -1j * (np.kron(ham, identity) - np.kron(identity, ham.T))
    channels = [(cavity_loss(q), photon),
                (efficiency * gamma0, lower),
                ((1 - efficiency) * gamma0, lower),
                (line_rate - gamma0, excited),
                (pump, lower.T)]
    for rate, op in channels:
        square = op.T @ op
        sup = sup + rate * (np.kron(op, op)
                            - 0.5 * np.kron(square, identity)
                            - 0.5 * np.kron(identity, square.T))
    return sup


def solve_with_trace(sup, right, trace):
    matrix = np.vstack([sup, trace_row])
    vector = np.append(right.reshape(-1), trace)
    answer = np.linalg.lstsq(matrix, vector, rcond=None)[0]
    return answer.reshape(6, 6)


def pulse(efficiency, q, g, detuning=0.0):
    """Late decay rate, cavity photons and other photons per pulse."""
    sup = liouvillian(efficiency, q, g, detuning)
    integral = solve_with_trace(sup, ground - start, 0)
    cavity = cavity_loss(q) * np.trace(number @ integral).real
    other = efficiency * gamma0 * np.trace(excited @ integral).real
    early = expm(sup * 1.0) @ start.reshape(-1)
    late = expm(sup * 6.0) @ early
    p1 = np.trace(excited @ early.reshape(6, 6)).real
    p2 = np.trace(excited @ late.reshape(6, 6)).real
    return np.log(p1 / p2) / 6.0, cavity, other


def predictions(efficiency, q):
    cc = xi * purcell(q)
    shortening = 1 + efficiency * cc
    return cc, shortening, (1 + cc) / shortening


def close(value, target, tolerance):
    assert abs(value / target - 1) < tolerance, (value, target)


# Bulk emission: explicit sum over plane waves in a periodic box.
# The Gaussian width 0.03 shifts the sum by about 3*0.03**2 = 0.3 %.
radius = 30
axis = np.arange(-36, 37)
mx, my, mz = np.meshgrid(axis, axis, axis, indexing="ij")
length2 = (mx**2 + my**2 + mz**2).astype(float)
length2[36, 36, 36] = 1.0
ratio = np.sqrt(length2) / radius
sin2 = 1 - mz**2 / length2
width = 0.03
delta = (np.exp(-0.5 * ((ratio - 1) / width)**2)
         / (np.sqrt(2 * pi) * width * omega))
box = (radius * wavelength / index)**3
mode_g2 = (dipole_squared(eta) * sin2 * ratio * omega
           / (2 * epsilon_0 * index**2 * hbar * box))
bulk_sum = 2 * pi * np.sum(mode_g2 * delta) * 1e-9
zpl_rate = xi * eta * gamma0
close(bulk_sum, zpl_rate, 0.006)

# Lifetime and yield from the density matrix, for several cavities
# and for both an inefficient and an efficient emitter.
for eff, q in [(eta, 200.), (eta, quality), (eta, 20000.),
               (0.9, quality)]:
    cc, tt, gg = predictions(eff, q)
    rate, cav, other = pulse(eff, q, coupling(eff))
    close(rate / gamma0 - 1, tt - 1, 0.01)
    close((cav + other) / eff, gg, 0.01)
    zpl_gain_numeric = (cav + xi * other) / (xi * eff)
    close(zpl_gain_numeric, (1 + purcell(q)) / tt, 0.01)

# Without coupling the same calculation must return the bare emitter.
bare_rate, bare_cav, bare_other = pulse(eta, quality, 0.0)
close(bare_rate, gamma0, 1e-6)
close(bare_other, eta, 1e-6)
assert abs(bare_cav) < 1e-9

C, T, G = predictions(eta, quality)
F = purcell(quality)
g_main = coupling(eta)
kappa = cavity_loss(quality)
K = kappa + line_rate
transfer = F * zpl_rate
master_rate, master_cav, master_other = pulse(eta, quality, g_main)

# Return of photons to the emitter: stronger coupling makes it visible.
g_strong = 0.2 * kappa
R_strong = 4 * g_strong**2 / K
effective = R_strong * kappa / (kappa + R_strong)
_, cav_strong, _ = pulse(eta, quality, g_strong)
close(1 / cav_strong - 1, gamma0 / effective, 1e-3)
assert abs(effective / R_strong - 1) > 0.1

# Detuning reduces the cavity emission by a Lorentzian factor.
half_detuning = kappa / 2
_, cav_detuned, other_detuned = pulse(eta, quality, g_main,
                                      half_detuning)
lorentz = 1 / (1 + 4 * half_detuning**2 / K**2)
close(cav_detuned / other_detuned, C * lorentz, 0.01)


def cw_flux(g, pump):
    sup = liouvillian(eta, quality, g, pump=pump)
    state = solve_with_trace(sup, np.zeros((6, 6)), 1)
    return (kappa * np.trace(number @ state).real
            + eta * gamma0 * np.trace(excited @ state).real)


# Continuous pumping: weak, then close to saturation.
weak = 1e-3 * gamma0
strong = 20 * gamma0
weak_gain = cw_flux(g_main, weak) / cw_flux(0.0, weak)
strong_gain = cw_flux(g_main, strong) / cw_flux(0.0, strong)
close(weak_gain, G, 0.01)
expected_strong = (1 + C) * (strong + gamma0) / (strong + T * gamma0)
close(strong_gain, expected_strong, 0.01)

# Random competing decay times: the earliest event wins.
rng = np.random.default_rng(7)
samples = 4_000_000


def race(cavity_rate):
    radiative = rng.exponential(
        1 / (eta * gamma0 + cavity_rate), samples)
    dark = rng.exponential(1 / ((1 - eta) * gamma0), samples)
    bright = radiative < dark
    times = np.minimum(radiative, dark)
    return times.mean(), times[bright].mean(), bright.mean()


off_all, off_light, off_yield = race(0.0)
on_all, on_light, on_yield = race(transfer)
close(off_light, off_all, 0.03)
close(on_light, on_all, 0.015)
close(on_yield / off_yield, G, 0.03)
T_mc = off_all / on_all
A_mc = (on_yield / on_all) / (off_yield / off_all)
eta_mc = (T_mc - 1) / (A_mc - 1)
close(eta_mc, eta, 0.08)

# Sizes of neglected effects for this example.
# The sideband estimate assumes a flat band on both sides of the ZPL.
# At low temperature the emission sideband lies on one side only
# and adds about half as much or less.
kappa_meV = hbar * kappa * 1e9 / e * 1e3
sideband_meV = 100.0
F_unbroadened = F * K / kappa
C_sideband = ((1 - xi) * F_unbroadened * pi / 2
              * kappa_meV / sideband_meV)
out_fraction = 0.9
G_out = (1 + out_fraction * C) / T
detuning_GHz = 20.0
C_shift = C / (1 + 4 * (2 * pi * detuning_GHz)**2 / K**2)
G_shift = (1 + C_shift) / (1 + eta * C_shift)
T_dark = 1 - eta + eta * C
G_dark = C / T_dark
nr_change = eta * C / (1 - eta)
debye = 1e-21 / c

print("INPUTS (rough, silicon G-centre regime)")
print(f"ZPL wavelength: {wavelength*1e9:.0f} nm")
print(f"refractive index: {index:.1f}")
print(f"lifetime without cavity: {tau0:.2f} ns")
print(f"quantum efficiency: {100*eta:.1f} %")
print(f"ZPL photon fraction: {100*xi:.0f} %")
print(f"emitter linewidth: {linewidth_GHz:.1f} GHz")
print(f"loaded Q: {quality:.0f}; overlap u: {overlap:.2f}")
print(f"mode volume: {volume*1e18:.4f} um^3 = "
      f"{volume_cubic_wavelengths:.1f} (lambda/n)^3")
print("RATES AND COUPLING")
print(f"total rate without cavity: {gamma0*1e3:.2f} per us")
print(f"nonradiative rate: {(1-eta)*gamma0*1e3:.2f} per us")
print(f"radiative rate without cavity: {eta*gamma0*1e3:.3f} per us")
print(f"bulk ZPL rate: {zpl_rate*1e3:.3f} per us")
print(f"bulk ZPL rate from mode sum: {bulk_sum*1e3:.4f} per us")
print(f"ZPL dipole moment: {np.sqrt(dipole_squared(eta))/debye:.3f} D")
print(f"g/(2 pi): {g_main/(2*pi)*1e3:.1f} MHz")
print(f"cavity linewidth: {kappa/(2*pi):.1f} GHz")
print(f"ideal Purcell factor: {3*quality/(4*pi**2):.1f}")
print(f"actual Purcell factor F: {F:.2f}; C = xi F: {C:.3f}")
print(f"added cavity rate: {transfer*1e3:.2f} per us")
print("RESULTS")
print(f"lifetime with cavity: {tau0/T:.3f} ns; T = {T:.4f}")
print(f"lifetime decrease: {100*(1-1/T):.2f} %")
print(f"yield with cavity: {100*eta*G:.2f} %; gain G = {G:.3f}")
print(f"density-matrix lifetime: {1/master_rate:.3f} ns")
print(f"density-matrix yield: {100*(master_cav+master_other):.2f} %")
print(f"photon flux with cavity, decay extended back to the pulse: "
      f"{eta*gamma0*(1+C)*1e3:.2f} per us; gain {1+C:.3f}")
print(f"ZPL yield: {100*xi*eta:.2f} % to "
      f"{100*xi*eta*(1+F)/T:.2f} %; gain {(1+F)/T:.2f}")
print(f"ZPL photon fraction with cavity: {100*(xi+C)/(1+C):.1f} %")
print(f"CW gain, weak pump: {weak_gain:.3f}; "
      f"pump 20/tau0: {strong_gain:.3f}")
print(f"random decays, with cavity: all {on_all:.3f} ns, "
      f"photons only {on_light:.3f} ns")
print(f"efficiency recovered from random decays: {100*eta_mc:.2f} %")
print("COMPARISONS")
for q in (200., 2000., 20000.):
    cq, tq, gq = predictions(eta, q)
    print(f"Q {q:.0f}: F {purcell(q):.2f}, C {cq:.3f}, "
          f"lifetime {tau0/tq:.3f} ns, yield gain {gq:.2f}")
_, T_good, G_good = predictions(0.9, quality)
print(f"90 % efficient emitter: lifetime {tau0/T_good:.3f} ns, "
      f"yield gain {G_good:.3f}")
print(f"F that halves lifetime: {1/(eta*xi):.0f}; "
      f"yield-gain ceiling: {1/eta:.0f}")
print("NEGLECTED EFFECTS")
print(f"flat {sideband_meV:.0f} meV sideband centred on the ZPL: adds {C_sideband:.3f} "
      f"to C ({100*C_sideband/C:.1f} %)")
print(f"{100*(1-out_fraction):.0f} % cavity absorption: "
      f"outgoing yield gain {G_out:.3f}")
print(f"{detuning_GHz:.0f} GHz detuning: yield gain {G_shift:.3f}")
print(f"no ordinary radiation: T {T_dark:.4f}, G {G_dark:.3f}")
print(f"photon return, R/kappa: {transfer/kappa:.2e}")
print(f"h nu/(k T) at {temperature:.0f} K: "
      f"{h*c/(wavelength*k*temperature):.0f}")
print(f"nonradiative decrease hiding lifetime change: "
      f"{100*nr_change:.2f} %")
print("all good")
```

Running it gives:

```
INPUTS (rough, silicon G-centre regime)
ZPL wavelength: 1279 nm
refractive index: 3.5
lifetime without cavity: 6.00 ns
quantum efficiency: 1.0 %
ZPL photon fraction: 15 %
emitter linewidth: 3.0 GHz
loaded Q: 2000; overlap u: 0.25
mode volume: 0.0488 um^3 = 1.0 (lambda/n)^3
RATES AND COUPLING
total rate without cavity: 166.67 per us
nonradiative rate: 165.00 per us
radiative rate without cavity: 1.667 per us
bulk ZPL rate: 0.250 per us
bulk ZPL rate from mode sum: 0.2507 per us
ZPL dipole moment: 0.690 D
g/(2 pi): 210.5 MHz
cavity linewidth: 117.2 GHz
ideal Purcell factor: 152.0
actual Purcell factor F: 37.05; C = xi F: 5.557
added cavity rate: 9.26 per us
RESULTS
lifetime with cavity: 5.684 ns; T = 1.0556
lifetime decrease: 5.26 %
yield with cavity: 6.21 %; gain G = 6.212
density-matrix lifetime: 5.684 ns
density-matrix yield: 6.21 %
photon flux with cavity, decay extended back to the pulse: 10.93 per us; gain 6.557
ZPL yield: 0.15 % to 5.41 %; gain 36.04
ZPL photon fraction with cavity: 87.0 %
CW gain, weak pump: 6.212; pump 20/tau0: 6.515
random decays, with cavity: all 5.685 ns, photons only 5.671 ns
efficiency recovered from random decays: 1.01 %
COMPARISONS
Q 200: F 3.79, C 0.568, lifetime 5.966 ns, yield gain 1.56
Q 2000: F 37.05, C 5.557, lifetime 5.684 ns, yield gain 6.21
Q 20000: F 302.52, C 45.378, lifetime 4.127 ns, yield gain 31.90
90 % efficient emitter: lifetime 1.000 ns, yield gain 1.093
F that halves lifetime: 667; yield-gain ceiling: 100
NEGLECTED EFFECTS
flat 100 meV sideband centred on the ZPL: adds 0.246 to C (4.4 %)
10 % cavity absorption: outgoing yield gain 5.685
20 GHz detuning: yield gain 5.717
no ordinary radiation: T 1.0456, G 5.315
photon return, R/kappa: 1.26e-05
h nu/(k T) at 10 K: 1125
nonradiative decrease hiding lifetime change: 5.61 %
all good
```
